# The s and p functions inside Cartesian d and f shells: test program

```python
"""Cartesian 6d/10f versus pure 5d/7f Gaussians (Hartree atomic units).
Tests: harmonic splitting (sympy, sphere quadrature), overlap maxima (quadrature),
radial formulas against pyscf integrals, secular equation, Schur complement,
exponent derivative, interlacing, Ostrowski bound, He RHF and full CI energies."""
import numpy as np, sympy as sp, mpmath as mp
from scipy.linalg import eigh, null_space
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from pyscf import gto
mp.mp.dps = 40
Z = 2
monos = lambda l: [(i, j, l-i-j) for i in range(l, -1, -1) for j in range(l-i, -1, -1)]

def laplacian_matrix(l):
    low = monos(l-2); L = np.zeros((len(low), len(monos(l))))
    for c, m in enumerate(monos(l)):
        for ax in range(3):
            if m[ax] >= 2:
                t = list(m); t[ax] -= 2
                L[low.index(tuple(t)), c] += m[ax]*(m[ax]-1)
    return L

# 1-2: splitting and contaminant weights
x, y, z = sp.symbols('x y z'); r2 = x*x+y*y+z*z
u, wu = np.polynomial.legendre.leggauss(12); phi = 2*np.pi*np.arange(24)/24
U, P = np.meshgrid(u, phi, indexing='ij'); W = wu[:, None]*np.ones_like(P)
pts = (np.sqrt(1-U*U)*np.cos(P), np.sqrt(1-U*U)*np.sin(P), U)
avg = lambda e: float((W*sp.lambdify((x, y, z), e)(*pts)).sum()/W.sum())
for nm, mono, cont, wt in [('xx', x*x, r2/3, 5/9), ('xxx', x**3, 3*x*r2/5, 21/25), ('xyy', x*y*y, x*r2/5, 7/15)]:
    assert sp.expand(sum(sp.diff(mono-cont, v, 2) for v in (x, y, z))) == 0
    assert abs(avg((mono-cont)*cont)) < 1e-13 and abs(avg(cont**2)/avg(mono**2)-wt) < 1e-12
    print(f"contaminant norm fraction in {nm}: {wt:.4f}")
for l in (2, 3):
    assert null_space(laplacian_matrix(l)).shape[1] == 2*l+1

# 4: overlap of r^n (exponent a) with r^(n+2) (exponent 1), by quadrature
def ov_quad(n, a):
    q = lambda m, p: quad(lambda r: r**m*np.exp(-p*r*r), 0, np.inf, epsabs=1e-13, epsrel=1e-12)[0]
    return q(2*n+4, a+1)/np.sqrt(q(2*n+2, 2*a)*q(2*n+6, 2.0))
for nm, n, eq, ra, mx in [('s', 0, (3/5)**.5, 3/7, (3/5)**.5*.6**.75*1.4**1.75),
                          ('p', 1, (5/7)**.5, 5/9, (5/7)**.5*(5/7)**1.25*(9/7)**2.25)]:
    o = minimize_scalar(lambda a: -ov_quad(n, a), bounds=(0.2, 1), method='bounded', options={'xatol': 1e-8})
    assert abs(ov_quad(n, 1.0)-eq) < 1e-9 and abs(o.x-ra) < 1e-4 and abs(-o.fun-mx) < 1e-8
    print(f"<{nm}|r2 {nm}>: equal exponents {eq:.4f}, max {mx:.4f} at a/b = {ra:.4f}")

# 3: closed-form radial matrices for normalized r^n exp(-a r^2) Y_l
I = lambda m, p: mp.gamma(mp.mpf(m+1)/2)/(2*mp.mpf(p)**(mp.mpf(m+1)/2))
def radial(fs, l):
    k = len(fs); S = mp.matrix(k, k); H = mp.matrix(k, k)
    for i, (n1, a) in enumerate(fs):
        for j, (n2, b) in enumerate(fs):
            a, b = mp.mpf(a), mp.mpf(b); N, p = n1+n2, a+b
            nr = mp.sqrt(I(2*n1+2, 2*a)*I(2*n2+2, 2*b))
            T = ((n1*n2+l*(l+1))*I(N, p)-2*(a*n2+b*n1)*I(N+2, p)+4*a*b*I(N+4, p))/2
            S[i, j] = I(N+2, p)/nr; H[i, j] = (T-Z*I(N+1, p))/nr
    return S, H
def solve(S, H):
    Li = mp.cholesky(S)**-1; A = Li*H*Li.T; E, Q = mp.eigsy((A+A.T)/2); C = Li.T*Q
    idx = sorted(range(S.rows), key=lambda k: E[k])
    return [E[k] for k in idx], [C[:, k] for k in idx]
lmin = lambda S: min(mp.eigsy(S, eigvals_only=True))
def add_one(base, extra, l):
    """secular-equation quantities for one function added to base"""
    n = len(base); S0, H0 = radial(base, l); S, H = radial(base+[extra], l); E, C = solve(S0, H0)
    o = [sum(c[i]*S[i, n] for i in range(n)) for c in C]
    h = [sum(c[i]*H[i, n] for i in range(n)) for c in C]
    rho = 1-sum(t*t for t in o)
    V = [(h[k]-E[k]*o[k])/mp.sqrt(rho) for k in range(n)]
    eps = (H[n, n]-sum(2*o[k]*h[k]-E[k]*o[k]**2 for k in range(n)))/rho
    return S0, S, H, E, C, rho, V, eps

s_exp = [0.3*3**k for k in range(6)]; p_exp = [0.6, 1.8, 5.4]; d_exp = [1.2, 4.3]; f_exp = [2.7]
print("exponents (bohr^-2): s", [round(a, 1) for a in s_exp], "p", p_exp, "d", d_exp, "f", f_exp)
# 5, 7: He+ with nested s sets and the d = 1.2 contaminant
prev = 1
for nm, ks in [('9', range(0, 9, 4)), ('3', range(0, 11, 2)), ('sqrt3', range(11))]:
    base = [(0, mp.mpf('0.3')*mp.sqrt(3)**k) for k in ks]
    S0, S, H, E, C, rho, V, eps = add_one(base, (2, d_exp[0]), 0)
    En = E[0]
    for _ in range(300):
        den = En-eps-sum(V[k]**2/(En-E[k]) for k in range(1, len(E))); En = E[0]+V[0]**2/den
    assert abs(En-solve(S, H)[0][0]) < 1e-20 and -2 < En < E[0]
    assert abs(mp.det(S)/mp.det(S0)/rho-1) < 1e-15 and lmin(S) <= min(rho, lmin(S0)) and rho <= prev
    prev = rho
    print(f"He+ ratio {nm}, {len(base)} s: E0 {float(E[0]):.7f} Eh, E {float(En):.7f} Eh, gain {float(E[0]-En)*1e3:.4g} mEh")
    print(f"   rho {float(rho):.3e}, lmin {float(lmin(S0)):.3e} -> {float(lmin(S)):.3e}")
    print(f"   |V0| {float(abs(V[0])):.4e} Eh, eps {float(eps):.4f} Eh, denominator {float(den):.4f} Eh")
print("He+ exact 1s energy -Z^2/2 = -2 Eh")
# 6: exponent derivative against finite differences; optimized single Gaussian
base = [(0, mp.mpf(a)) for a in s_exp]; a1 = base[1][1]
S0, S, H, E, C, rho, V, eps = add_one(base, (2, a1), 0)
grad = -2*C[0][1]*mp.sqrt(I(6, 2*a1)/I(2, 2*a1))*V[0]*mp.sqrt(rho)
Eof = lambda a: solve(*radial(base[:1]+[(0, a)]+base[2:], 0))[0][0]
dh = mp.mpf('1e-10'); assert abs((Eof(a1+dh)-Eof(a1-dh))/(2*dh)-grad) < 1e-12
print(f"He+ dE/d(alpha) at alpha=0.9: {float(grad):.6e} Eh bohr^2")
aopt = 8*Z*Z/(9*mp.pi); S0, S, H, E, C, rho, V, eps = add_one([(0, aopt)], (2, aopt), 0)
assert abs(V[0]) < 1e-30 and abs(solve(S, H)[0][0]+4*Z*Z/(3*mp.pi)) < 1e-25
print(f"single s: alpha_opt {float(aopt):.6f} bohr^-2, E {float(E[0]):.6f} Eh, rho {float(rho):.4f}, eps {float(eps):.4f} Eh, gain 0")

# He atom with pyscf integrals
def integrals(se, pe, cart):
    bas = [[l, [a, 1.0]] for l, es in enumerate((se, pe, d_exp, f_exp)) for a in es]
    m = gto.M(atom='He 0 0 0', basis={'He': bas}, cart=cart, verbose=0); n = m.nao_nr()
    return m, m.intor('int1e_ovlp'), m.intor('int1e_kin')+m.intor('int1e_nuc'), m.intor('int2e').reshape(n, n, n, n)
def invsqrt(A):
    w, v = eigh(A); return (v/np.sqrt(w))@v.T
def energies(S, h, g, C):
    X = C@invsqrt(C.T@S@C); n = X.shape[1]; h = X.T@h@X
    for _ in range(4): g = np.tensordot(g, X, axes=(0, 0))
    c = eigh(h)[1][:, 0]; D = np.outer(c, c)
    for _ in range(500):   # damped RHF, orbital equation (h+J)c = e c
        c = eigh(h+np.tensordot(g, D, axes=2))[1][:, 0]; Dn = np.outer(c, c)
        err = abs(Dn-D).max(); D = (D+Dn)/2
        if err < 1e-9: break
    assert err < 1e-9
    ehf = 2*c@h@c+c@np.tensordot(g, Dn, axes=2)@c
    one = np.eye(n)   # singlet full CI on pairs p<=q
    H4 = g.transpose(0, 2, 1, 3)+np.einsum('pr,qs->pqrs', h, one)+np.einsum('pr,qs->pqrs', one, h)
    H4 = H4+H4.transpose(0, 1, 3, 2); i, j = np.triu_indices(n)
    w = np.where(i == j, 2**-.5, 1.0); M = H4[i, j][:, i, j]*np.outer(w, w)
    return ehf, eigh((M+M.T)/2, eigvals_only=True, subset_by_index=[0, 0])[0]

mol, S, h, g = integrals(s_exp, p_exp, True); loc = mol.ao_loc_nr(); cols = []; tag = []
lo, hi = 7/6-(77/180)**.5, 7/6+(77/180)**.5
spec = {2: [2/3]*2+[1]*3+[5/3], 3: [lo]*3+[2/3]*3+[1]+[hi]*3}
for sh in range(mol.nbas):
    l = mol.bas_angular(sh); a, b = loc[sh], loc[sh+1]; Ssh = S[a:b, a:b]
    if l < 2:
        blk = np.diag(np.diag(Ssh)**-.5); tg = [('sp'[l], k) for k in range(b-a)]
    else:
        dn = np.diag(Ssh)**-.5
        assert np.allclose(eigh(Ssh*np.outer(dn, dn))[0], spec[l], atol=1e-11)
        pure = null_space(laplacian_matrix(l)); pure = pure@invsqrt(pure.T@Ssh@pure)
        cont = np.zeros((b-a, len(monos(l-2))))
        for k, m in enumerate(monos(l-2)):
            for ax in range(3):
                t = list(m); t[ax] += 2; cont[monos(l).index(tuple(t)), k] = 1
        cont /= np.sqrt(np.diag(cont.T@Ssh@cont))
        assert abs(pure.T@Ssh@cont).max() < 1e-11
        blk = np.hstack([pure, cont]); tg = [('pure', 0)]*(2*l+1)+[(f'c{l}', k) for k in range(cont.shape[1])]
    full = np.zeros((len(S), b-a)); full[a:b] = blk; cols.append(full); tag += tg
Cad = np.hstack(cols)
print(f"one-shell raw spectra: d 2/3..5/3, kappa {2.5:.3f}; f {lo:.4f}..{hi:.4f}, kappa {hi/lo:.3f}")
for l, keys, base, ext in [(0, [('s', 0), ('c2', 0)], s_exp, d_exp), (1, [('p', 0), ('c3', 0)], p_exp, f_exp)]:
    Cb = Cad[:, [k for k, t in enumerate(tag) if t in keys]]
    b0 = [(l, a) for a in base]; Sa, Ha = radial(b0+[(l+2, a) for a in ext], l)
    assert np.allclose(Cb.T@S@Cb, np.array(Sa.tolist(), float), atol=1e-10)
    assert np.allclose(Cb.T@h@Cb, np.array(Ha.tolist(), float), atol=1e-8)
    print(f"l={l} block lmin: {float(lmin(radial(b0, l)[0])):.4e} -> {float(lmin(Sa)):.4e}")
    for a in ext: print(f"   rho of r2 contaminant, exponent {a}: {float(add_one(b0, (l+2, a), l)[5]):.4e}")
pick = lambda drop: Cad[:, [k for k, t in enumerate(tag) if t[0] not in drop]]
sets = {'5d7f': pick(('c2', 'c3')), '6d7f': pick(('c3',)), '5d10f': pick(('c2',)), '6d10f': Cad,
        'raw': np.diag(np.diag(S)**-.5)}
R = {}; L = {}
for k, C in sets.items():
    R[k] = energies(S, h, g, C); L[k] = eigh(C.T@S@C)[0]
    print(f"{k}: n {C.shape[1]}, RHF {R[k][0]:.7f} Eh, FCI {R[k][1]:.7f} Eh")
    print(f"   lmin {L[k][0]:.4e}, lmax {L[k][-1]:.4f}, kappa {L[k][-1]/L[k][0]:.1f}")
# independent road: pyscf's own spherical integrals
_, Ss, hs, gs = integrals(s_exp, p_exp, False)
assert np.allclose(energies(Ss, hs, gs, np.eye(len(Ss))), R['5d7f'], atol=1e-8)
assert np.allclose(eigh(Ss)[0], L['5d7f'], atol=1e-10)
assert np.allclose(R['raw'], R['6d10f'], atol=1e-7)
e_s = energies(S, h, g, pick(('p', 'pure', 'c2', 'c3')))
assert abs(e_s[0]-R['5d7f'][0]) < 1e-8 and abs(R['5d10f'][0]-R['5d7f'][0]) < 1e-8
assert abs(R['6d10f'][0]-R['6d7f'][0]) < 1e-8 and R['6d7f'][0] < R['5d7f'][0]-1e-8
for mid in ('6d7f', '5d10f'): assert R['6d10f'][1] < R[mid][1] < R['5d7f'][1]
sm, bg = L['5d7f'], L['6d10f']; m = len(bg)-len(sm)
assert np.all(bg[:len(sm)] <= sm+1e-11) and np.all(sm <= bg[m:]+1e-11)
th = L['raw']/bg; assert lo-1e-8 <= th.min() and th.max() <= hi+1e-8
assert L['raw'][0] <= sm[0] and L['raw'][-1] >= sm[-1]
print(f"s only: RHF {e_s[0]:.7f} Eh; raw/adapted eigenvalue ratios {th.min():.4f}..{th.max():.4f}")
for k in ('6d7f', '5d10f', '6d10f'):
    print(f"gain {k}: RHF {abs(R['5d7f'][0]-R[k][0])*1e3:.4f} mEh, FCI {(R['5d7f'][1]-R[k][1])*1e3:.4f} mEh")
print(f"kappa growth: adapted {bg[-1]/bg[0]*sm[0]/sm[-1]:.1f}, raw {L['raw'][-1]/L['raw'][0]*sm[0]/sm[-1]:.1f}")
xs = [3*a/7 for a in d_exp]; xp = [5*a/9 for a in f_exp]
_, Sm, hm, gm = integrals(s_exp+xs, p_exp+xp, False); em = energies(Sm, hm, gm, np.eye(len(Sm))); lm = eigh(Sm)[0]
assert em[0] < R['5d7f'][0] and em[1] < R['5d7f'][1]
print(f"control 5d7f + s {xs[0]:.4f}, {xs[1]:.4f} + p {xp[0]:.4f} bohr^-2: RHF {em[0]:.7f} Eh, FCI {em[1]:.7f} Eh")
print(f"   gain RHF {(R['5d7f'][0]-em[0])*1e3:.4f} mEh, FCI {(R['5d7f'][1]-em[1])*1e3:.4f} mEh, lmin {lm[0]:.4e}, kappa {lm[-1]/lm[0]:.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
contaminant norm fraction in xx: 0.5556
contaminant norm fraction in xxx: 0.8400
contaminant norm fraction in xyy: 0.4667
<s|r2 s>: equal exponents 0.7746, max 0.9515 at a/b = 0.4286
<p|r2 p>: equal exponents 0.8452, max 0.9769 at a/b = 0.5556
exponents (bohr^-2): s [0.3, 0.9, 2.7, 8.1, 24.3, 72.9] p [0.6, 1.8, 5.4] d [1.2, 4.3] f [2.7]
He+ ratio 9, 3 s: E0 -1.8978805 Eh, E -1.9882965 Eh, gain 90.42 mEh
   rho 2.058e-01, lmin 3.921e-01 -> 1.093e-01
   |V0| 5.5464e-01 Eh, eps 3.2654 Eh, denominator -3.4024 Eh
He+ ratio 3, 6 s: E0 -1.9988428 Eh, E -1.9988441 Eh, gain 0.00133 mEh
   rho 3.932e-03, lmin 1.810e-02 -> 8.359e-04
   |V0| 4.2021e-03 Eh, eps 27.1332 Eh, denominator -13.2761 Eh
He+ ratio sqrt3, 11 s: E0 -1.9992314 Eh, E -1.9992329 Eh, gain 0.001521 mEh
   rho 3.270e-06, lmin 1.330e-05 -> 2.965e-07
   |V0| 3.6640e-03 Eh, eps 20.3138 Eh, denominator -8.8289 Eh
He+ exact 1s energy -Z^2/2 = -2 Eh
He+ dE/d(alpha) at alpha=0.9: 1.331346e-03 Eh bohr^2
single s: alpha_opt 1.131768 bohr^-2, E -1.697653 Eh, rho 0.4000, eps 1.1318 Eh, gain 0
one-shell raw spectra: d 2/3..5/3, kappa 2.500; f 0.5126..1.8207, kappa 3.552
l=0 block lmin: 1.8097e-02 -> 6.6913e-05
   rho of r2 contaminant, exponent 1.2: 3.9318e-03
   rho of r2 contaminant, exponent 4.3: 4.7994e-04
l=1 block lmin: 1.4257e-01 -> 7.1451e-04
   rho of r2 contaminant, exponent 2.7: 1.9925e-03
5d7f: n 32, RHF -2.8582516 Eh, FCI -2.8991516 Eh
   lmin 1.8097e-02, lmax 3.3555, kappa 185.4
6d7f: n 34, RHF -2.8584906 Eh, FCI -2.8994099 Eh
   lmin 6.6913e-05, lmax 4.3417, kappa 64885.2
5d10f: n 35, RHF -2.8582516 Eh, FCI -2.8991897 Eh
   lmin 7.1451e-04, lmax 3.3555, kappa 4696.2
6d10f: n 37, RHF -2.8584906 Eh, FCI -2.8994484 Eh
   lmin 6.6913e-05, lmax 4.3417, kappa 64885.2
raw: n 37, RHF -2.8584906 Eh, FCI -2.8994484 Eh
   lmin 7.2198e-05, lmax 5.2000, kappa 72024.2
s only: RHF -2.8582516 Eh; raw/adapted eigenvalue ratios 0.6667..1.2436
gain 6d7f: RHF 0.2389 mEh, FCI 0.2583 mEh
gain 5d10f: RHF 0.0000 mEh, FCI 0.0381 mEh
gain 6d10f: RHF 0.2389 mEh, FCI 0.2968 mEh
kappa growth: adapted 349.9, raw 388.4
control 5d7f + s 0.5143, 1.8429 + p 1.5000 bohr^-2: RHF -2.8590448 Eh, FCI -2.9000489 Eh
   gain RHF 0.7932 mEh, FCI 0.8973 mEh, lmin 2.1315e-04, kappa 22457.3
ALL CHECKS PASSED
```
